# Thermal Sommerfeld factor for direct capture at an attractive charged centre: a numerical check

```python
"""
Result under test: for direct, short-range capture of free carriers at an
attractive singly charged centre with no potential but its unscreened Coulomb
attraction, the Maxwell average of the Coulomb factor is
    <S> = 4 sqrt(pi theta) (1 + delta),   theta = R / kT,
with delta vanishing faster than any power of 1/theta.
R: effective Rydberg; a: effective Bohr radius; S: density at the centre over
that of a plane wave; k: wave number in 1/a; eta = 1/k; x = E/kT; y = sqrt(x).
Radial calculations use lengths in a and energies in R.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, j1

pi = np.pi


def sommerfeld(eta):
    z = 2 * pi * eta
    return z / (-np.expm1(-z))


def thermal_average(theta):
    """Maxwell average of the closed Coulomb factor by quadrature."""
    def integrand(y):
        return 4 / np.sqrt(pi) * y**2 * np.exp(-y*y) * sommerfeld(
            np.sqrt(theta) / y)
    return quad(integrand, 0, 9, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def leading(theta):
    return 4 * np.sqrt(pi * theta)


def excess(theta):
    """Relative correction delta to the leading average."""
    def integrand(x):
        if x <= 0:
            return 0.0
        z = 2 * pi * np.sqrt(theta / x)
        return np.exp(-x - z) / (-np.expm1(-z))
    return quad(integrand, 0, 150, epsabs=0, epsrel=1e-9, limit=300)[0]


def saddle_excess(theta):
    b = pi * np.sqrt(theta)
    return np.sqrt(4*pi/3) * b**(1/3) * np.exp(-3 * b**(2/3))


def coulomb(r):
    return 1.0


def free(r):
    return 0.0


def integrate_radial(k, r_end, coupling, sink=0.0, core=0.005):
    """Solve u'' = -(k^2 + 2 coupling/r + i sink exp(-(r/core)^2)) u,
    with u'(0) = 1."""
    k = np.atleast_1d(np.asarray(k, float))
    n, r0, g0 = len(k), 1e-5, coupling(0.0)
    start = np.concatenate((np.full(n, r0 - g0*r0**2),
                            np.full(n, 1 - 2*g0*r0)))
    if sink:
        start = start.astype(complex)

    def slope(r, state):
        local = k**2 + 2 * coupling(r) / r
        if sink:
            local = local + 1j * sink * np.exp(-(r/core)**2)
        return np.concatenate((state[n:], -local * state[:n]))

    sol = solve_ivp(slope, (r0, r_end), start, method="DOP853",
                    rtol=1e-9, atol=1e-11, first_step=1e-5, t_eval=[r_end])
    assert sol.success
    return sol.y[:n, -1], sol.y[n:, -1]


def wave_parts(k, r, coupling, u, du):
    """Incoming and outgoing parts, using the slowly varying wave number."""
    h = 1e-3 * r
    q = np.sqrt(k**2 + 2*coupling(r)/r)
    dq2 = (2*coupling(r+h)/(r+h) - 2*coupling(r-h)/(r-h)) / (2*h)
    w = (du + dq2 / (4*q*q) * u) / q
    return u + 1j*w, u - 1j*w, q


def radial_factor(k, r_end, coupling):
    u, du = integrate_radial(k, r_end, coupling)
    incoming, _, q = wave_parts(k, r_end, coupling, u, du)
    return 1 / (k * q * np.abs(incoming)**2)


def radial_average(theta, coupling, nodes=60, r_end=400.0):
    """Thermal average made only from integrated radial waves."""
    t, weight = np.polynomial.legendre.leggauss(nodes)
    y, weight = 2.75 * (t + 1), 2.75 * weight
    factor = radial_factor(y / np.sqrt(theta), r_end, coupling)
    return np.sum(weight * 4/np.sqrt(pi) * y**2 * np.exp(-y*y) * factor)


def bound_density(theta):
    n = np.arange(1, 20001, dtype=float)
    return 8*np.sqrt(pi)*theta**1.5 * np.sum(np.exp(theta/n**2) / n**3)


def matrix_density(theta, charge, size=70, box=16.0):
    """Thermal density at the centre of a spherical box, by diagonalization.

    The basis P_n - P_(n+2) of Legendre polynomials vanishes at both ends.
    The box must be much wider than the thermal wavelength.
    """
    x, weight = np.polynomial.legendre.leggauss(size + 6)
    r, weight = box*(x + 1)/2, weight*box/2
    legendre = np.polynomial.legendre.legvander(x, size + 1).T
    n = np.arange(size)
    norm = 1/np.sqrt(4*n + 6.0)
    value = norm[:, None] * (legendre[:size] - legendre[2:size+2])
    factor = -(2*n + 3)*norm*2/box
    slope = factor[:, None] * legendre[1:size+1]
    origin = factor * (-1.0)**(n + 1)
    overlap = (value*weight) @ value.T
    ham = (slope*weight) @ slope.T - 2*charge*(value*weight/r) @ value.T
    energy, vectors = eigh(ham, overlap)
    return (4*pi*theta)**1.5/(4*pi) * np.sum(
        np.exp(-theta*energy) * (origin @ vectors)**2)


# Coulomb wave: integral representation, value at origin and amplitude.
for eta in (0.3, 1.0, 2.0):
    k, r = 1/eta, 3.0

    def wave_integral(radius):
        return quad(lambda s: np.cos(k*radius*np.tanh(s) + 2*eta*s)
                    / np.cosh(s)**2, -20, 20, epsabs=1e-11, limit=300)[0]
    origin = wave_integral(0.0)
    assert abs(origin - 2*pi*eta/np.sinh(pi*eta)) < 1e-8
    u, _ = integrate_radial(k, r, coulomb)
    assert abs(wave_integral(r)/origin - u[0]/r) < 1e-6
    assert abs(abs(gamma(1+1j*eta))**2 - pi*eta/np.sinh(pi*eta)) < 1e-11
test_k = np.array([0.2, 0.5, 1.0, 2.0, 4.0])
numeric_factor = radial_factor(test_k, 400.0, coulomb)
factor_error = np.max(np.abs(numeric_factor/sommerfeld(1/test_k) - 1))
assert factor_error < 1e-3

# Weak absorption in a small core must be enhanced by the density factor.
absorbed = []
for coupling in (coulomb, free):
    u, du = integrate_radial(1.0, 60.0, coupling, sink=1000.0)
    inc, out, _ = wave_parts(1.0, 60.0, coupling, u, du)
    absorbed.append((abs(inc[0])**2 - abs(out[0])**2) / abs(inc[0])**2)
sink_ratio = absorbed[0] / absorbed[1]
assert abs(sink_ratio / sommerfeld(1.0) - 1) < 0.02  # finite core: about 1%

# Thermal limits and the size of the correction.
for theta in (0.5, 1.0, 5.0, 30.0):
    assert abs(thermal_average(theta)/leading(theta) - 1
               - excess(theta)) < 1e-8
assert abs(saddle_excess(1.0)/excess(1.0) - 1) < 0.10
assert abs(saddle_excess(100.0)/excess(100.0) - 1) < 0.02
hot = 1e-4
assert abs(thermal_average(hot) - 1 - 2*np.sqrt(pi*hot)) < 10*hot

# Example inputs: rough n-type GaN values and chosen trap parameters.
mass_ratio, eps_static, eps_fast, phonon_meV = 0.20, 9.5, 5.3, 91.0
temperature, carriers_cm3, traps_cm3 = 300.0, 1e16, 1e16
c0_cm3s, core_nm, mobility_cm2 = 1e-9, 0.2, 1000.0
e, hbar, kb = const.e, const.hbar, const.k
mass = mass_ratio * const.m_e
eps = eps_static * const.epsilon_0
rydberg = mass*e**4 / (2*(4*pi*eps)**2*hbar**2)
bohr = 4*pi*eps*hbar**2 / (mass*e**2)
R_meV, a_nm = rydberg/e*1e3, bohr*1e9
kT = kb*temperature
theta = rydberg/kT
average = thermal_average(theta)
speed_cms = np.sqrt(8*kT/(pi*mass))*100
capture = c0_cm3s*average

# Full thermal result from radial waves, with a convergence check.
numeric_average = radial_average(theta, coulomb)
coarse_average = radial_average(theta, coulomb, 40, 250.0)
assert abs(numeric_average/average - 1) < 1e-3
assert abs(coarse_average/numeric_average - 1) < 1e-3

# Free plus bound density, against matrix diagonalization.
bound = bound_density(theta)
matrix_total = matrix_density(theta, 1.0)
matrix_shift = matrix_density(theta, 1.0, size=60, box=13.0)/matrix_total - 1
assert abs(matrix_density(theta, 0.0) - 1) < 1e-4
assert abs(matrix_total/(average + bound) - 1) < 1e-4

# Sizes of neglected effects, with two reference values that are not such sizes:
# the extra attraction in "polar" is ad hoc, not a polaron model, and the drift
# formula needs a mean free path shorter than the capture radius, unlike here.
debye = np.sqrt(eps*kT/(e**2*carriers_cm3*1e6))
debye_a = debye/bohr
screened = radial_average(theta, lambda r: np.exp(-r/debye_a))
polaron_a = np.sqrt(R_meV/phonon_meV)
polar = radial_average(theta, lambda r: 1 + 0.5*(eps_static/eps_fast-1)
                       * np.exp(-r/polaron_a))
band_density = 2*(mass*kT/(2*pi*hbar**2))**1.5/1e6
filling = carriers_cm3/band_density


def fermi_density(mu):
    return 4/np.sqrt(pi)*quad(
        lambda y: y*y/(np.exp(y*y-mu)+1), 0, 9, epsabs=1e-13)[0]


mu = brentq(lambda m: fermi_density(m)-filling, -20, 5)
degeneracy_shift = np.log1p(np.exp(mu))/filling - 1


def zero_energy_wave(r):
    return np.sqrt(r/2)*j1(np.sqrt(8*r))


h, r = 1e-3, 0.7
curvature = (zero_energy_wave(r+h)-2*zero_energy_wave(r)
             + zero_energy_wave(r-h))/h**2
assert abs(curvature + 2*zero_energy_wave(r)/r) < 1e-5
core_a = core_nm/a_nm
core_ratio = 3/core_a**3*quad(lambda s: zero_energy_wave(s)**2, 0, core_a)[0]
coulomb_eVnm = e/(4*pi*eps)*1e9
field_Vnm = 0.01
lowering = 2*np.sqrt(coulomb_eVnm*field_Vnm)
barrier = minimize_scalar(lambda s: coulomb_eVnm/s + field_Vnm*s,
                          bounds=(0.1, 100), method="bounded")
assert abs(barrier.fun-lowering) < 1e-7
thermal_field = (kT/e)**2/(4*coulomb_eVnm)*10
diffusion_limit = e*mobility_cm2*1e-4/eps*1e6

print("GaN electron mass (rough):", mass_ratio, "m0")
print("static relative permittivity (rough):", eps_static)
print("temperature:", temperature, "K")
print(f"thermal energy kT: {kT/e*1e3:.2f} meV")
print(f"effective Rydberg R: {R_meV:.2f} meV")
print(f"effective Bohr radius a: {a_nm:.3f} nm")
print(f"theta = R/kT: {theta:.4f}")
print(f"4 sqrt(pi theta): {leading(theta):.4f}")
print(f"full thermal average <S>: {average:.4f}")
print(f"relative correction delta: {100*excess(theta):.3f} %")
print(f"saddle estimate of delta: {100*saddle_excess(theta):.3f} %")
print(f"<S> from radial waves: {numeric_average:.4f}")
print(f"shift, coarser mesh and radius: "
      f"{100*(coarse_average/numeric_average-1):.4f} %")
print(f"largest S error in radial test: {100*factor_error:.4f} %")
print(f"absorbing-core ratio at k=1/a: {sink_ratio:.4f}")
print(f"Coulomb factor S at k=1/a: {sommerfeld(1.0):.4f}")
print(f"chosen C0: {c0_cm3s:.2e} cm3/s")
print(f"enhanced C: {capture:.3e} cm3/s")
print(f"mean thermal speed: {speed_cms:.3e} cm/s")
print(f"C0 / mean speed: {c0_cm3s/speed_cms:.3e} cm2")
print(f"C / mean speed: {capture/speed_cms:.3e} cm2")
print(f"chosen empty-trap density: {traps_cm3:.1e} cm-3")
print(f"capture lifetime: {1e9/(traps_cm3*capture):.2f} ns")
print("Temperature table: T (K), R/kT, leading, full <S>")
for T in (77, 150, 300, 500):
    th = rydberg/(kb*T)
    print(f"  {T:3d}  {th:.4f}  {leading(th):.4f}  {thermal_average(th):.4f}")
print("Correction table: R/kT, delta (%)")
for th in (0.1, 1.0, 10.0):
    print(f"  {th:.1f}  {100*excess(th):.3e}")
print(f"chosen carrier density: {carriers_cm3:.1e} cm-3")
print(f"Debye length: {debye*1e9:.2f} nm")
print(f"<S> with Debye screening: {screened:.4f}")
print(f"carrier density / band density: {filling:.5f}")
print(f"degeneracy shift of <S>: {100*degeneracy_shift:.4f} %")
print(f"chosen core radius: {core_nm:.2f} nm")
print(f"core-averaged / central density: {core_ratio:.4f}")
print("fast permittivity (rough):", eps_fast)
print(f"LO phonon energy (rough): {phonon_meV:.1f} meV")
print(f"polaron length: {polaron_a*a_nm:.3f} nm")
print(f"<S> with ad hoc short-range attraction: {polar:.4f}")
print(f"<S> for permittivity 10.4: "
      f"{thermal_average(theta*(eps_static/10.4)**2):.4f}")
print(f"<S> for mass 0.22 m0: {thermal_average(theta*0.22/mass_ratio):.4f}")
print(f"barrier lowering at {field_Vnm*10:.1f} MV/cm: {lowering*1e3:.2f} meV")
print(f"field lowering barrier by kT: {thermal_field:.5f} MV/cm")
print(f"mobility (rough): {mobility_cm2:.0f} cm2/Vs")
print(f"drift formula (not a valid limit here): {diffusion_limit:.3e} cm3/s")
print(f"equilibrium shallow-state addition, unscreened: {bound:.3f}")
print(f"free plus shallow factor, unscreened: {average+bound:.3f}")
print(f"same factor from diagonalization: {matrix_total:.3f}")
print(f"its shift, smaller basis and box: {100*matrix_shift:.2e} %")
print("done: every assertion held")
```

Printed output:

```
GaN electron mass (rough): 0.2 m0
static relative permittivity (rough): 9.5
temperature: 300.0 K
thermal energy kT: 25.85 meV
effective Rydberg R: 30.15 meV
effective Bohr radius a: 2.514 nm
theta = R/kT: 1.1663
4 sqrt(pi theta): 7.6567
full thermal average <S>: 7.6859
relative correction delta: 0.381 %
saddle estimate of delta: 0.352 %
<S> from radial waves: 7.6859
shift, coarser mesh and radius: 0.0001 %
largest S error in radial test: 0.0003 %
absorbing-core ratio at k=1/a: 6.2207
Coulomb factor S at k=1/a: 6.2949
chosen C0: 1.00e-09 cm3/s
enhanced C: 7.686e-09 cm3/s
mean thermal speed: 2.406e+07 cm/s
C0 / mean speed: 4.156e-17 cm2
C / mean speed: 3.194e-16 cm2
chosen empty-trap density: 1.0e+16 cm-3
capture lifetime: 13.01 ns
Temperature table: T (K), R/kT, leading, full <S>
   77  4.5440  15.1131  15.1146
  150  2.3326  10.8282  10.8359
  300  1.1663  7.6567  7.6859
  500  0.6998  5.9308  5.9927
Correction table: R/kT, delta (%)
  0.1  1.495e+01
  1.0  5.258e-01
  10.0  4.317e-04
chosen carrier density: 1.0e+16 cm-3
Debye length: 36.84 nm
<S> with Debye screening: 7.6801
carrier density / band density: 0.00446
degeneracy shift of <S>: -0.0652 %
chosen core radius: 0.20 nm
core-averaged / central density: 0.8868
fast permittivity (rough): 5.3
LO phonon energy (rough): 91.0 meV
polaron length: 1.447 nm
<S> with ad hoc short-range attraction: 10.7025
<S> for permittivity 10.4: 7.0329
<S> for mass 0.22 m0: 8.0553
barrier lowering at 0.1 MV/cm: 77.87 meV
field lowering barrier by kT: 0.01102 MV/cm
mobility (rough): 1000 cm2/Vs
drift formula (not a valid limit here): 1.905e-04 cm3/s
equilibrium shallow-state addition, unscreened: 61.821
free plus shallow factor, unscreened: 69.507
same factor from diagonalization: 69.507
its shift, smaller basis and box: -2.49e-09 %
done: every assertion held
```
